# Inferring ferroelectric permittivity from a gate stack's equivalent oxide thickness

**Question**

I have an exercise about a gate stack: a 2 nm ferroelectric film on a silicon dioxide interlayer known to be 0.8 nm thick. The equivalent oxide thickness (EOT) of the two layers together is 0.65 nm, and I am asked for the relative permittivity of the ferroelectric.

I thought equivalent thicknesses in series add. The interlayer already contributes 0.8 nm, so how can the total be less? If I push on with the algebra, I get a negative permittivity. Have I lost a sign? If not, why doesn't such a layer run away to a polarized state, and how far should I trust the number?

**Answer**

You have not lost a sign. Equivalent thicknesses do add, and here the film's contribution is negative. What that means, and how firmly the data support it, takes more care than the number itself.

**The inference**

I use atomic units in the algebra, so the vacuum permittivity is $1/4\pi$. Let $D$ be the electric displacement normal to the layers, equal to the charge per area on the gate. Let $\kappa=3.9$ be the relative permittivity of SiO$_2$, and let $t_I$ and $t_F$ be the oxide and ferroelectric thicknesses.

Assume flat, laterally uniform layers, negligible leakage, and no charge at their interface that follows the measuring signal. Assume also that the contributions of the silicon and the metal have been removed from the EOT. Then a small change $dD$ is the same in both layers, by Gauss's law, while the voltages add:

$$
dV=t_I\,dE_I+t_F\,dE_F .
$$

In the oxide, $dE_I=4\pi\,dD/\kappa$. For the ferroelectric, define an effective small-signal permittivity $\varepsilon_F$ by $dE_F=4\pi\,dD/\varepsilon_F$. It is a slope, $dD/dE_F$ divided by the vacuum permittivity, and a slope may be negative. With the capacitance per area $C=dD/dV$,

$$
\frac1C=\frac{dV}{dD}=4\pi\left(\frac{t_I}{\kappa}+\frac{t_F}{\varepsilon_F}\right).
$$

The EOT is the thickness of SiO$_2$ that would have the same capacitance, so $C=\kappa/(4\pi\,\mathrm{EOT})$, or $1/C=4\pi\,\mathrm{EOT}/\kappa$. Equating the two expressions and multiplying by $\kappa/4\pi$ gives

$$
\mathrm{EOT}=t_I+\frac{\kappa t_F}{\varepsilon_F}.
$$

Subtract $t_I$, then solve for the permittivity:

$$
\varepsilon_F=\frac{\kappa t_F}{\mathrm{EOT}-t_I}
=\frac{3.9\times2\ \mathrm{nm}}{0.65\ \mathrm{nm}-0.80\ \mathrm{nm}}
=\frac{7.8}{-0.15}=-52 .
$$

A film with positive $\varepsilon_F$ adds to the EOT. Within this series model, an EOT below the known oxide thickness therefore requires a negative $\varepsilon_F$.

Two limits show the range. As EOT approaches $t_I$ from below, $\varepsilon_F\to-\infty$: the film takes no share of a small voltage change. As EOT approaches zero from above, $\varepsilon_F\to-\kappa t_F/t_I=-9.75$, and the total capacitance diverges. Your value lies between these limits.

**What the negative sign does**

In practical units the capacitances per area are

- oxide: $4.316\ \mu\mathrm{F/cm^2}$;
- ferroelectric: $-23.02\ \mu\mathrm{F/cm^2}$;
- whole stack: $5.313\ \mu\mathrm{F/cm^2}$.

The reciprocals add: $1/4.316-1/23.02=1/5.31$ to three digits. The terminals see a positive capacitance, larger than that of the oxide alone. For a small signal, the oxide's share of the voltage is

$$
\frac{dV_I}{dV}=\frac{4\pi t_I/\kappa}{4\pi\,\mathrm{EOT}/\kappa}=\frac{t_I}{\mathrm{EOT}}=1.231 .
$$

The oxide voltage changes by more than the applied voltage because the ferroelectric voltage changes in the opposite direction.

**Why a uniform state can be stable**

A simple model of the film has the field

$$
E_F(D)=aD+bD^3,\qquad a=\frac{4\pi}{\varepsilon_F}<0,\qquad b>0 .
$$

Here $\varepsilon_F$ is the value at $D=0$. At fixed gate voltage $V$, equilibrium minimizes the energy per area, including the work done by the voltage source:

$$
G(D)=t_F\left(\frac{aD^2}{2}+\frac{bD^4}{4}\right)+\frac{4\pi t_I}{\kappa}\frac{D^2}{2}-VD .
$$

Setting $G'(D)=0$ returns the sum of voltages, as it should. The second derivative at $D=0$ is

$$
G''(0)=at_F+\frac{4\pi t_I}{\kappa}
=4\pi\left(\frac{t_F}{\varepsilon_F}+\frac{t_I}{\kappa}\right)
=\frac{4\pi\,\mathrm{EOT}}{\kappa}.
$$

The film alone has $G''(0)=at_F<0$, so its unpolarized state is an energy maximum and it does run away. The oxide supplies a positive curvature that outweighs the negative one as long as

$$
t_F<\frac{|\varepsilon_F|t_I}{\kappa}=\frac{52\times0.8\ \mathrm{nm}}{3.9}=10.67\ \mathrm{nm}.
$$

This limit holds $\varepsilon_F$ and the oxide fixed while the film thickness varies. The 2 nm film is well inside it.

**A finite working charge**

Take $D=2\ \mu\mathrm{C/cm^2}$ and a rough spontaneous displacement $D_s=15\ \mu\mathrm{C/cm^2}$. The latter is the nonzero $D$ at which $E_F=0$, so $a+bD_s^2=0$ and $b=-a/D_s^2$. Hence

$$
E_F=aD\left(1-\frac{D^2}{D_s^2}\right),\qquad
\frac{dE_F}{dD}=a+3bD^2=a\left(1-\frac{3D^2}{D_s^2}\right).
$$

The oxide voltage is $2/4.316=0.463$ V. The ferroelectric voltage is $(2/(-23.02))(1-4/225)=-0.0853$ V. Their sum is 0.378 V.

The permittivity inferred from a small signal about this point is the reciprocal slope:

$$
\varepsilon_F(D)=\frac{-52}{1-3\times4/225}=-54.9 .
$$

As a test, the energy $G$ was minimized at voltages 0.01 V above and below 0.378 V, and the capacitance was taken from the change in $D$. Putting the resulting EOT into the inference formula gave $-54.93$, in agreement. Within this model, the nonlinearity shifts the answer by about 6%. The model has no non-switching background permittivity. If the cubic acts on the switching polarization alone, with $-52$ kept at $D=0$, a background of 15 or 30 gives about $-58$ or $-64$, a shift of 12% or 23%.

**How sensitive is the number?**

The entire signal is a difference of 0.15 nm. At fixed EOT and film thickness,

$$
\frac{d\varepsilon_F}{dt_I}=\frac{\kappa t_F}{(\mathrm{EOT}-t_I)^2}
=\frac{\varepsilon_F^2}{\kappa t_F}=346.7\ \mathrm{nm^{-1}} .
$$

An oxide error of 0.05 nm would then shift $\varepsilon_F$ by about 17, but this linear estimate is poor because 0.05 nm is a third of the denominator. The full formula gives $-78$ for an oxide of 0.75 nm and $-39$ for one of 0.85 nm. At 0.65 nm the inferred permittivity diverges, and for a still thinner oxide it is positive.

So "known" carries much of the weight in the exercise. Suppose the film were an ordinary dielectric of permittivity 30. It would add $3.9\times2/30=0.26$ nm, leaving $0.65-0.26=0.39$ nm for the interlayer. Two ordinary stacks would therefore give the same EOT:

- SiO$_2$ of permittivity 3.9, but 0.39 nm thick;
- an interlayer 0.8 nm thick, but with permittivity $3.9\times0.8/0.39=8.0$.

One capacitance cannot distinguish these from the negative-permittivity stack. The interlayer's thickness and permittivity must be established separately.

**Does it prove uniform negative capacitance?**

No. The condition $G''(0)>0$ concerns a $D$ that is uniform along the film. The film might still lower its energy by forming domains of alternating polarization.

To find where that starts, consider a small static potential $\phi(z)\cos kx$, with both electrodes at fixed potential. Let the in-plane permittivity of the ferroelectric be $\varepsilon_x>0$ and its normal permittivity be $-A$, with $A>0$. Put $z=0$ at the silicon side of the oxide. With no free charge inside the layers,

$$
\text{oxide: }\phi''=k^2\phi,\qquad
\text{ferroelectric: }-A\phi''-\varepsilon_xk^2\phi=0 .
$$

The second equation is $\phi''=-q^2\phi$, with $q=k\sqrt{\varepsilon_x/A}$. The solutions that vanish at the electrodes are

$$
\phi_I=B\sinh kz,\qquad \phi_F=H\sin q(t_I+t_F-z).
$$

At $z=t_I$ the potential and the normal displacement are continuous:

$$
B\sinh kt_I=H\sin qt_F,\qquad
\kappa kB\cosh kt_I=AqH\cos qt_F .
$$

In the second condition, the minus sign of $-A$ cancels the one from differentiating the sine. Dividing the first condition by the second and using $Aq=k\sqrt{\varepsilon_xA}$ gives

$$
\tan qt_F=\frac{\sqrt{\varepsilon_xA}}{\kappa}\tanh kt_I .
$$

This equality marks a mode with zero stiffness. As $k\to0$ it reduces to $t_F=At_I/\kappa$, the uniform limit found above. Our film starts on the stable side at small $k$, and stays stable until the equality is first met. The stability condition is therefore

$$
kt_F\sqrt{\frac{\varepsilon_x}{A}}<
\arctan\left[\frac{\sqrt{\varepsilon_xA}}{\kappa}\tanh kt_I\right].
$$

If polarization gradients cost no energy, $A=52$ at every $k$. With a rough $\varepsilon_x=30$, the condition first fails at $k=0.932\ \mathrm{nm^{-1}}$, a period of $2\pi/k=6.74$ nm. The uniform state is then unstable despite the positive EOT.

Gradient energy opposes this. Model it by $A(k)=52/(1-\xi^2k^2)$, where $\xi$ is a gradient length. For $\xi k>1$ the normal permittivity is positive and the film no longer drives the instability. Requiring the inequality at every $k$ with $\xi k<1$ gives a threshold $\xi=0.512$ nm, above which the uniform state is stable.

Both results were tested on an electrostatic energy divided into 0.02 nm cells. Without gradient energy, its lowest stiffness was positive 3% below the onset $k$ and negative 3% above it. With gradient energy, the scanned wavevectors were all stable for $\xi$ 3% above threshold, and some were unstable for $\xi$ 3% below.

These thresholds belong to the model, which penalizes only lateral gradients and uses a rough $\varepsilon_x$: for $\varepsilon_x$ from 20 to 40 the threshold $\xi$ runs from about 0.42 to 0.59 nm, and the onset period from about 5.6 to 7.8 nm. The threshold also falls from 0.51 nm to about 0.45 nm if the gradient energy acts on the switching polarization over a background permittivity of 30, to about 0.46 nm if normal gradients cost energy with the same $\xi$, and to about 0.48 nm at the working charge instead of $D=0$. The silicon is treated as an ideal electrode throughout. The EOT does not tell you $\xi$. If domains form, $-52$ describes the film's average response in this stack and need not be the slope of a uniform material's $D(E)$ curve.

**Other effects left out**

*Silicon response.* Electrons in the silicon sit a small distance from the oxide. For a size estimate, let one level occupy a triangular well with a hard wall, potential energy $Fz$ and the full interface field. The virial theorem gives $2\langle T\rangle=F\langle z\rangle$ for the kinetic energy $T$. Hence the level energy is $E_0=\langle T\rangle+F\langle z\rangle=\tfrac32F\langle z\rangle$, and

$$
\langle z\rangle=\frac{2E_0}{3F}.
$$

At the working charge, with silicon permittivity 11.7 and a normal mass of 0.916 electron masses (lowest valleys on a (100) surface), $F=0.193$ eV/nm and $E_0=0.271$ eV. This gives $\langle z\rangle\approx0.93$ nm, equivalent to $3.9\times0.934/11.7=0.311$ nm of oxide. It is a static estimate, not the small-signal correction itself, and it is on the low side: the electrons screen the field and partly occupy higher levels. A self-consistent treatment at room temperature on (100), with a hard wall, puts the centroid between about 1.9 and 1.1 nm for acceptor densities from $10^{16}$ to $3\times10^{18}\ \mathrm{cm^{-3}}$, and the small-signal correction near 0.4 nm of oxide. Penetration into the oxide lowers the correction to about 0.35 nm; a (110) surface raises it to about 0.45 nm. Either value is at least twice the 0.15 nm signal. If 0.15 nm too much were subtracted for the silicon, the true EOT would equal $t_I$ and $\varepsilon_F$ would be infinite; any larger over-subtraction would make the negative sign an artefact, with 0.30 nm corresponding to a true value of $+52$. An ordinary film of permittivity 30 would require an error of $0.80+0.26-0.65=0.41$ nm.

*Leakage.* For flat barriers of height $U_j$, thickness $d_j$ and mass $m_j$, the tunnelling attenuation is $\exp(-2\sum_jd_j\sqrt{2m_jU_j})$. Rough values are 3.1 eV and 0.5 electron masses for the oxide, and 1.5 eV and 0.2 for the ferroelectric. The exponent is 21.4 and the factor $4.9\times10^{-10}$. An electron in the well reverses its momentum $\sqrt{2mE_0}$ under the force $F$, so it strikes the barrier every $2\sqrt{2mE_0}/F=17.4$ fs. Charge times attenuation divided by this period gives about $0.06\ \mathrm{A/cm^2}$.

Using the mean conductance (current over voltage), leakage is of order 0.005 of the capacitive current at 1 MHz. If that conductance does not depend on frequency, the two become equal at a few kHz. These figures are optimistic. The estimate omits the prefactor of the tunnelling probability and, more importantly, the lowering of the barriers. Tilting them by the layer voltages reduces the exponent to about 19.3. If the heights are band offsets, so that the 0.27 eV level energy must also be subtracted, it falls to about 17.6. The ratio at 1 MHz then rises to about 0.04 and 0.2 respectively, and the differential conductance that a small signal sees is four to five times larger still, which brings the ratio to about 0.14 and about 1. Negligible leakage is therefore not guaranteed, and the estimate does not replace a measurement of loss.

*Oxide field.* At the working charge it is 5.79 MV/cm, or 0.58 of a rough breakdown field of 10 MV/cm. That field would be reached at $3.45\ \mu\mathrm{C/cm^2}$. The comparison is only indicative: it does not give the reliability limit of an oxide this thin.

**Comparison with a real stack**

These dimensions suit an ultrathin HfO$_2$–ZrO$_2$ film on oxidized silicon. The spontaneous displacement and the ordinary permittivity used above are rough values for that family, not measurements of this film. A real interlayer may break the assumption of uniform SiO$_2$, for example through mixing with the film above. At fixed thickness 0.8 nm, an interlayer permittivity of $3.9\times0.8/0.65=4.8$ already accounts for the full EOT and sends the inferred $\varepsilon_F$ to infinity; at 8.0 the answer is $+30$.

For your exercise, where the interlayer is given, the answer is $\varepsilon_F\approx-52$, stated as an effective small-signal value. The numerical output below lists the inputs and intermediate values.

## Numbers as computed

```
Ferroelectric thickness: 2 nm
Oxide thickness: 0.8 nm
Stack EOT: 0.65 nm
Oxide relative permittivity: 3.9
EOT minus oxide thickness: -0.15 nm
Inferred ferroelectric relative permittivity: -52
Total capacitance: 5.313 uF/cm2
Oxide capacitance: 4.316 uF/cm2
Ferroelectric capacitance: -23.02 uF/cm2
Small-signal oxide voltage / total voltage: 1.231
Rough spontaneous displacement: 15 uC/cm2
Working displacement: 2 uC/cm2
Oxide voltage at work point: 0.4633 V
Ferroelectric voltage at work point: -0.08533 V
Total stack voltage at work point: 0.378 V
Ferroelectric field at work point: -0.4267 MV/cm
Inferred permittivity at work point: -54.93
Critical ferroelectric thickness, uniform state: 10.67 nm
Permittivity slope with oxide thickness: 346.7 per nm
Inferred permittivity if oxide is 0.75 nm: -78
Inferred permittivity if oxide is 0.85 nm: -39
Ordinary ferroelectric / in-plane permittivity, rough: 30
EOT added by ordinary film: 0.26 nm
Oxide thickness needed with ordinary film: 0.39 nm
Oxide permittivity needed at original thickness: 8
Domain onset wavevector without gradient energy: 0.932 1/nm
Domain onset period without gradient energy: 6.74 nm
Gradient length needed for uniform stability: 0.512 nm
Silicon relative permittivity: 11.7
Silicon normal mass, rough: 0.916 electron masses
Silicon field at work point: 1.93 MV/cm
Silicon ground level: 0.271 eV
Silicon charge centroid: 0.934 nm
Centroid equivalent oxide thickness: 0.311 nm
EOT deficit / centroid equivalent thickness: 0.482
Oxide tunnel barrier, mass (rough): 3.1 eV, 0.5 electron masses
Ferroelectric tunnel barrier, mass (rough): 1.5 eV, 0.2 electron masses
Tunnelling attenuation exponent: 21.4
Tunnelling attenuation factor: 4.9e-10
Attempt period: 17.4 fs
Estimated leakage: 0.057 A/cm2
Test frequency: 1 MHz
Leakage / capacitive current: 0.0045
Oxide field at work point: 5.79 MV/cm
Rough oxide breakdown field: 10 MV/cm
Oxide field / rough breakdown field: 0.58
```
